# Lindhard reduced variables: universal nuclear stopping and the electronic coefficient k: test program

```python
"""
Result under test: with
    eps = E a M2 / (Z1 Z2 e^2 (M1+M2)),   rho = N pi a^2 gamma x,
    gamma = 4 M1 M2/(M1+M2)^2,
the slowing-down law dE/dx = -N (S_n + S_e) becomes
    d eps/d rho = -( s_n(eps) + k sqrt(eps) ),
where s_n depends only on the screening function and k on the ion-target pair.
E: lab energy of the ion (eV); x: path length (nm); N: atom density (nm^-3);
a: screening length (nm); Z1, M1: ion; Z2, M2: target atom; e^2 in eV nm;
S_n, S_e: nuclear and electronic stopping cross sections (eV nm^2).
Distances inside the reduced scattering integral are in units of a.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, simpson, quad
from scipy.interpolate import CubicSpline
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.special import k0

E2 = C.e / (4 * np.pi * C.epsilon_0) * 1e9          # eV nm
A0 = C.physical_constants["Bohr radius"][0] * 1e9   # nm
V0 = C.alpha * C.c                                # Bohr velocity, m/s
MOLIERE = ((0.35, 0.3), (0.55, 1.2), (0.10, 6.0))
KRC = ((0.190945, 0.278544), (0.473674, 0.637174), (0.335381, 1.919249))

# Inputs: silicon target and two dopant ions
Z2, M2 = 14, 28.086
LATTICE = 0.543                                   # nm
DENSITY = 8 / LATTICE**3                          # nm^-3
IONS = {"B": (5, 11.009), "As": (33, 74.922)}
E_START, E_STOP = 50e3, 20.0                      # eV


def phi(x, screening):
    return sum(w * np.exp(-q * x) for w, q in screening)


def sin2_half_angle(eps, b, screening):
    """sin^2(theta/2) from the reduced classical scattering integral."""
    low, high = b.copy(), b + 1 / eps
    for _ in range(75):
        mid = 0.5 * (low + high)
        inside = mid - phi(mid, screening) / eps - b**2 / mid < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    r0 = (0.5 * (low + high))[:, None]
    n = 120
    alpha = (np.arange(n) + 0.5) * np.pi / (2 * n)
    u = np.cos(alpha)
    radial = 1 - phi(r0 / u, screening) * u / (eps * r0) - (b[:, None] * u / r0)**2
    integral = np.sum(np.sin(alpha) / np.sqrt(radial), axis=1) * np.pi / (2 * n)
    theta = np.pi - 2 * b / r0[:, 0] * integral
    return np.sin(theta / 2)**2


def s_n_from_angles(eps, b, sin2):
    return eps * np.sum(2 * b**2 * sin2) * np.log(b[1] / b[0])


LOG_EPS = np.linspace(np.log(1e-5), np.log(30.0), 100)
LOG_B = np.linspace(np.log(1e-4), np.log(80.0), 200)
B_GRID = np.exp(LOG_B)


def build(screening):
    table = np.array([sin2_half_angle(np.exp(l), B_GRID, screening) for l in LOG_EPS])
    s = np.array([s_n_from_angles(np.exp(l), B_GRID, row)
                  for l, row in zip(LOG_EPS, table)])
    return table, CubicSpline(LOG_EPS, np.log(s))


ANGLE_TABLE, CURVE = build(MOLIERE)
_, CURVE_KRC = build(KRC)


def s_n(eps, curve=CURVE):
    return np.exp(curve(np.log(eps)))


def reduced_path(eps_start, eps_end, k, curve=CURVE):
    y = np.linspace(np.log(eps_end), np.log(eps_start), 2001)
    eps = np.exp(y)
    return simpson(eps / (s_n(eps, curve) + k * np.sqrt(eps)), x=y)


def pair_scales(Z1, M1):
    zsum = Z1**(2 / 3) + Z2**(2 / 3)
    a = (9 * np.pi**2 / 128)**(1 / 3) * A0 / np.sqrt(zsum)
    gamma = 4 * M1 * M2 / (M1 + M2)**2
    eps_per_ev = a * M2 / (Z1 * Z2 * E2 * (M1 + M2))
    rho_per_nm = DENSITY * np.pi * a**2 * gamma
    k = (32 / (3 * np.pi) * Z1**(1 / 6) * np.sqrt(Z1 * Z2 * C.m_e / C.atomic_mass)
         * (M1 + M2)**1.5 / (zsum**0.75 * M1**1.5 * np.sqrt(M2)))
    return a, gamma, eps_per_ev, rho_per_nm, k


def speed(E, M1):
    return np.sqrt(2 * E * C.e / (M1 * C.atomic_mass))


def electronic_cross_section(Z1, M1, E):
    """Lindhard-Scharff law in eV nm^2, evaluated with the real ion speed."""
    zsum = Z1**(2 / 3) + Z2**(2 / 3)
    return (8 * np.pi * E2 * A0 * Z1**(1 / 6) * Z1 * Z2 / zsum**1.5
            * speed(E, M1) / V0)


def nuclear_cross_section_newton(Z1, M1, E, a):
    """S_n in eV nm^2 from lab-frame trajectories of both atoms.
    Units: nm, eV, atomic mass unit; the time unit follows from these."""
    node, weight = np.polynomial.legendre.leggauss(32)
    lo, hi = np.log(0.002), np.log(25.0)
    p = a * np.exp(0.5 * (hi - lo) * node + 0.5 * (hi + lo))
    weight = weight * 0.5 * (hi - lo)
    n, distance, v = len(p), 40 * a, np.sqrt(2 * E / M1)
    start = np.zeros((8, n))
    start[0], start[1], start[4] = -distance, p, v

    def motion(t, flat):
        y = flat.reshape(8, n)
        dx, dy = y[0] - y[2], y[1] - y[3]
        r = np.hypot(dx, dy)
        slope = sum(-w * q * np.exp(-q * r / a) for w, q in MOLIERE) / a
        f = Z1 * Z2 * E2 * (phi(r / a, MOLIERE) / r**2 - slope / r) / r
        return np.concatenate([y[4], y[5], y[6], y[7], f * dx / M1, f * dy / M1,
                               -f * dx / M2, -f * dy / M2])

    end = solve_ivp(motion, (0, 2.2 * distance / v), start.ravel(),
                    method="DOP853", rtol=1e-8, atol=1e-10)
    assert end.success
    y = end.y[:, -1].reshape(8, n)
    transfer = 0.5 * M2 * (y[6]**2 + y[7]**2)
    return np.sum(weight * 2 * np.pi * p**2 * transfer)


def simulate(eps_start, eps_end, k, mass_ratio, n, seed):
    """Collision-by-collision slowing down in an unbounded random medium.
    mass_ratio = M1/M2. Returns reduced path lengths and reduced depths."""
    rng = np.random.default_rng(seed)
    gamma = 4 * mass_ratio / (1 + mass_ratio)**2
    b_max = 16.0
    step = gamma / b_max**2          # one collision per step with b < b_max
    eps, cosine, depth = np.full(n, eps_start), np.ones(n), np.zeros(n)
    travelled, paths, depths = 0.0, [], []
    while eps.size:
        travelled += step
        depth = depth + step * cosine
        eps = np.maximum(eps - k * np.sqrt(eps) * step, 1e-9)
        b = b_max * np.sqrt(1 - rng.random(eps.size))
        row = (np.log(eps) - LOG_EPS[0]) / (LOG_EPS[1] - LOG_EPS[0])
        col = (np.log(b) - LOG_B[0]) / (LOG_B[1] - LOG_B[0])
        s2 = map_coordinates(ANGLE_TABLE, [row, col], order=1, mode="nearest")
        cos_cm = 1 - 2 * s2
        sin_cm = np.sqrt(np.maximum(1 - cos_cm**2, 0))
        norm = np.sqrt(1 + 2 * mass_ratio * cos_cm + mass_ratio**2)
        azimuth = np.cos(2 * np.pi * rng.random(eps.size))
        cosine = (cosine * (mass_ratio + cos_cm) / norm
                  + np.sqrt(np.maximum(1 - cosine**2, 0)) * sin_cm / norm * azimuth)
        cosine = np.clip(cosine, -1, 1)
        eps = eps * (1 - gamma * s2)
        done = eps <= eps_end
        if done.any():
            paths.extend([travelled] * int(done.sum()))
            depths.extend(depth[done])
            eps, cosine, depth = eps[~done], cosine[~done], depth[~done]
    return np.array(paths), np.array(depths)


def string_potential(r, Z1, a, spacing):
    """Potential energy (eV) of the ion at distance r from a smeared atomic row."""
    return Z1 * Z2 * E2 / spacing * sum(2 * w * k0(q * r / a) for w, q in MOLIERE)


print(f"Si atom density = {DENSITY:.2f} nm^-3, lattice constant = {LATTICE} nm")
print(f"start energy = {E_START/1e3:.0f} keV, stop energy = {E_STOP:.0f} eV")

# Coulomb limit: 2 eps s_n must grow as ln(eps) at high reduced energy
wide_b = np.exp(np.linspace(np.log(1e-7), np.log(80.0), 400))
high = [2 * e * s_n_from_angles(e, wide_b, sin2_half_angle(e, wide_b, MOLIERE))
        for e in (300.0, 3000.0)]
print(f"2 eps s_n rise, eps 300 to 3000 = {high[1]-high[0]:.3f}; ln 10 = {np.log(10):.3f}")
# remaining difference: screening corrections of order ln(eps)/eps at eps = 300
assert abs(high[1] - high[0] - np.log(10)) < 0.08

for e in (0.001, 0.01, 0.1, 1.0, 10.0):
    print(f"s_n({e:g}) = {s_n(e):.4f} (Moliere), {s_n(e, CURVE_KRC):.4f} (Kr-C)")
fine = np.exp(np.linspace(np.log(0.01), np.log(10), 3000))
print(f"s_n maximum = {s_n(fine).max():.4f} at eps = {fine[np.argmax(s_n(fine))]:.3f}")

node6, weight6 = np.polynomial.legendre.leggauss(6)
worst_curve = 0.0
for name, (Z1, M1) in IONS.items():
    a, gamma, ce, cr, k = pair_scales(Z1, M1)
    eps0, eps1 = E_START * ce, E_STOP * ce
    print(f"--- {name} in Si: Z1 = {Z1}, M1 = {M1} u, M2 = {M2} u")
    print(f"a = {a:.5f} nm, gamma = {gamma:.4f}, k = {k:.4f}")
    print(f"E at eps=1: {1/ce/1e3:.2f} keV; x at rho=1: {1/cr:.2f} nm")

    # same reduced energy, dimensional trajectories
    S1 = nuclear_cross_section_newton(Z1, M1, 1 / ce, a)
    reduced_S1 = S1 * ce / (np.pi * a**2 * gamma)
    print(f"Newton at eps=1: S_n = {S1:.3f} eV nm^2, reduced s_n = {reduced_S1:.4f}")
    worst_curve = max(worst_curve, abs(reduced_S1 / s_n(1.0) - 1))

    # dimensional path from E_START to a tenth of it, against the reduced law
    half = 0.5 * np.log(10)
    energies = E_START * np.exp(half * (node6 - 1))
    path_dim = 0.0
    for E, w in zip(energies, weight6):
        Sn = nuclear_cross_section_newton(Z1, M1, E, a)
        Se = electronic_cross_section(Z1, M1, E)
        path_dim += w * half * E / (DENSITY * (Sn + Se))
        worst_curve = max(worst_curve,
                          abs(Sn * ce / (np.pi * a**2 * gamma) / s_n(E * ce) - 1))
        assert abs(Se * ce / (np.pi * a**2 * gamma) / (k * np.sqrt(E * ce)) - 1) < 1e-6
    path_red = reduced_path(eps0, eps0 / 10, k) / cr
    print(f"path 50 to 5 keV: {path_dim:.2f} nm (Newton), {path_red:.2f} nm (reduced)")
    assert abs(path_dim / path_red - 1) < 2e-3

    nuclear, electronic = s_n(eps0), k * np.sqrt(eps0)
    print(f"eps at 50 keV = {eps0:.4f}, s_n = {nuclear:.4f}, k sqrt(eps) = {electronic:.4f}")
    print(f"at 50 keV: nuclear {nuclear*cr/ce:.1f} eV/nm, electronic {electronic*cr/ce:.1f} eV/nm")
    cross = brentq(lambda e: s_n(e) - k * np.sqrt(e), 0.05, 29.0)
    print(f"equal stopping at eps = {cross:.3f}, E = {cross/ce/1e3:.1f} keV")
    rho = reduced_path(eps0, eps1, k)
    print(f"path to 20 eV: rho = {rho:.4f}, x = {rho/cr:.1f} nm")

    # sizes of what the continuous path-length model leaves out
    paths, depths = simulate(eps0, eps1, k, M1 / M2, 2000, 11)
    assert depths.mean() < paths.mean()
    print(f"simulated mean path = {paths.mean()/cr:.1f} nm, mean depth = {depths.mean()/cr:.1f} nm")
    print(f"simulated depth spread (std) = {depths.std()/cr:.1f} nm")
    change_phi = reduced_path(eps0, eps1, k, CURVE_KRC) / rho - 1
    change_k = reduced_path(eps0, eps1, 1.5 * k) / rho - 1
    print(f"path change: Kr-C screening {100*change_phi:+.1f} %, k x 1.5 {100*change_k:+.1f} %")
    spacing = LATTICE / np.sqrt(2)
    r_close = brentq(lambda r: string_potential(r, Z1, a, spacing)
                     - E_START * (r / spacing)**2, 0.01 * a, 30 * a)
    direct = 2 * quad(lambda z: Z1 * Z2 * E2 / spacing * phi(np.hypot(r_close, z) / a, MOLIERE)
                      / np.hypot(r_close, z), 0, 100 * a, limit=200)[0]
    assert abs(direct / string_potential(r_close, Z1, a, spacing) - 1) < 1e-5
    print(f"rough <110> channelling angle = {np.degrees(r_close/spacing):.1f} deg")
    print(f"v/(v0 Z1^(2/3)) at 50 keV = {speed(E_START, M1)/V0/Z1**(2/3):.3f}")

print("--- Tests of universality and of its limits")
print(f"largest deviation of Newton s_n from one curve = {100*worst_curve:.3f} %")
assert worst_curve < 2e-3

k_B, k_As = pair_scales(*IONS["B"])[4], pair_scales(*IONS["As"])[4]
print(f"rho from eps=1 to 0.001: {reduced_path(1, 1e-3, k_B):.3f} (k of B), "
      f"{reduced_path(1, 1e-3, k_As):.3f} (k of As)")

# same eps and k, two mass ratios with nearly equal gamma: mean paths agree, depths do not
ratio_B, ratio_As = IONS["B"][1] / M2, IONS["As"][1] / M2
path_l, depth_l = simulate(1.0, 1e-3, 0.15, ratio_B, 3000, 21)
path_h, depth_h = simulate(1.0, 1e-3, 0.15, ratio_As, 3000, 22)
print("eps=1 to 0.001, k=0.15, simulated:")
for r, pa, de in ((ratio_B, path_l, depth_l), (ratio_As, path_h, depth_h)):
    print(f"M1/M2 = {r:.3f}: mean path rho = {pa.mean():.3f}, mean depth rho = {de.mean():.3f}")
# path tolerance covers the statistical error of two samples of 3000 ions
assert abs(path_l.mean() / path_h.mean() - 1) < 0.04
assert depth_h.mean() / path_h.mean() - depth_l.mean() / path_l.mean() > 0.1

# small maximum energy transfer reduces fluctuations: mean path approaches the continuous one
smooth = reduced_path(0.2, 1e-3, 0.15)
deviation = []
for ratio, n in ((0.02, 1000), (ratio_As, 3000)):
    pa, _ = simulate(0.2, 1e-3, 0.15, ratio, n, 31)
    deviation.append(pa.mean() / smooth - 1)
    print(f"gamma = {4*ratio/(1+ratio)**2:.3f}: mean path minus continuous = {100*deviation[-1]:+.1f} %"
          " (eps 0.2 to 0.001)")
assert abs(deviation[0]) < 0.03
assert deviation[1] < deviation[0]

print("checks complete")
```

Output:

```
Si atom density = 49.97 nm^-3, lattice constant = 0.543 nm
start energy = 50 keV, stop energy = 20 eV
2 eps s_n rise, eps 300 to 3000 = 2.320; ln 10 = 2.303
s_n(0.001) = 0.0760 (Moliere), 0.0662 (Kr-C)
s_n(0.01) = 0.2298 (Moliere), 0.1945 (Kr-C)
s_n(0.1) = 0.3711 (Moliere), 0.3639 (Kr-C)
s_n(1) = 0.3199 (Moliere), 0.3374 (Kr-C)
s_n(10) = 0.1210 (Moliere), 0.1290 (Kr-C)
s_n maximum = 0.3803 at eps = 0.198
--- B in Si: Z1 = 5, M1 = 11.009 u, M2 = 28.086 u
a = 0.01585 nm, gamma = 0.8092, k = 0.2163
E at eps=1: 8.85 keV; x at rho=1: 31.32 nm
Newton at eps=1: S_n = 1.809 eV nm^2, reduced s_n = 0.3199
path 50 to 5 keV: 266.35 nm (Newton), 266.34 nm (reduced)
eps at 50 keV = 5.6497, s_n = 0.1662, k sqrt(eps) = 0.5140
at 50 keV: nuclear 47.0 eV/nm, electronic 145.3 eV/nm
equal stopping at eps = 1.657, E = 14.7 keV
path to 20 eV: rho = 9.7248, x = 304.6 nm
simulated mean path = 302.7 nm, mean depth = 206.3 nm
simulated depth spread (std) = 70.7 nm
path change: Kr-C screening -2.2 %, k x 1.5 -21.1 %
rough <110> channelling angle = 3.8 deg
v/(v0 Z1^(2/3)) at 50 keV = 0.146
--- As in Si: Z1 = 33, M1 = 74.922 u, M2 = 28.086 u
a = 0.01168 nm, gamma = 0.7933, k = 0.1159
E at eps=1: 208.95 keV; x at rho=1: 58.89 nm
Newton at eps=1: S_n = 22.712 eV nm^2, reduced s_n = 0.3199
path 50 to 5 keV: 31.21 nm (Newton), 31.21 nm (reduced)
eps at 50 keV = 0.2393, s_n = 0.3796, k sqrt(eps) = 0.0567
at 50 keV: nuclear 1346.7 eV/nm, electronic 201.1 eV/nm
equal stopping at eps = 3.369, E = 703.9 keV
path to 20 eV: rho = 0.6520, x = 38.4 nm
simulated mean path = 37.3 nm, mean depth = 32.6 nm
simulated depth spread (std) = 11.5 nm
path change: Kr-C screening +4.4 %, k x 1.5 -4.2 %
rough <110> channelling angle = 5.9 deg
v/(v0 Z1^(2/3)) at 50 keV = 0.016
--- Tests of universality and of its limits
largest deviation of Newton s_n from one curve = 0.012 %
rho from eps=1 to 0.001: 2.057 (k of B), 2.360 (k of As)
eps=1 to 0.001, k=0.15, simulated:
M1/M2 = 0.392: mean path rho = 2.236, mean depth rho = 1.202
M1/M2 = 2.668: mean path rho = 2.246, mean depth rho = 2.021
gamma = 0.077: mean path minus continuous = -0.0 % (eps 0.2 to 0.001)
gamma = 0.793: mean path minus continuous = -2.7 % (eps 0.2 to 0.001)
checks complete
```
